# Methylsilane torsion: the A–E splitting and its reduction on deuteration

## Problem

Methylsilane, CH$_3$SiH$_3$, consists of two threefold tops that turn against each other about the C–Si axis. Treat both tops as rigid and coaxial, and let the potential be

$$U(\alpha)=\frac{V_3}{2}\,(1-\cos3\alpha),\qquad V_3=600\ \mathrm{cm^{-1}},$$

where $\alpha$ is the torsional angle measured from a staggered minimum. The geometry is rounded: C–H length 1.09 Å, Si–H length 1.48 Å, and an angle of 111° between each of these bonds and the C–Si bond.

(a) Set up and diagonalise the torsional Hamiltonian for a molecule that does not rotate about its axis.

(b) Find the splitting $\Delta=E_E-E_A$ of the ground torsional level for CH$_3$SiH$_3$ and for CD$_3$SiH$_3$, with geometry and barrier held fixed, and the ratio $R=\Delta(\mathrm{CH_3})/\Delta(\mathrm{CD_3})$.

(c) Explain the size of $R$ by a tunnelling argument.

## Hints

1. Atoms on the axis have no moment of inertia about it. Write the kinetic energy of both tops before reducing it to one angle.
2. The potential couples $e^{im\alpha}$ only to $e^{i(m\pm3)\alpha}$, so the matrix falls into three blocks.
3. The splitting is a small difference between two large energies. Enlarge the basis until the difference has settled, not merely the energies.
4. For (c), build a state localised in one well, follow it to the top of the barrier, and apply $\int(\phi H\psi-\psi H\phi)\,d\alpha$ over one well.

## Solution

### The kinetic constant

Let $\varphi_1$ and $\varphi_2$ be the angles of the methyl and silyl tops, with $\alpha=\varphi_1-\varphi_2$. In the state $e^{i(m_1\varphi_1+m_2\varphi_2)}$, with integer $m_1,m_2$, the kinetic energy about the axis is

$$A_1m_1^2+A_2m_2^2,\qquad A_i=\frac{\hbar^2}{2I_i}.$$

The potential depends on $\varphi_1-\varphi_2$ alone, so $K=m_1+m_2$ is conserved. No rotation about the axis means $K=0$, hence $m_2=-m_1\equiv-m$. The state becomes $e^{im\alpha}$ and its kinetic energy $(A_1+A_2)m^2$. Therefore

$$H=-F\frac{d^2}{d\alpha^2}+\frac{V_3}{2}(1-\cos3\alpha),\qquad F=A_1+A_2,$$

with $\psi(\alpha+2\pi)=\psi(\alpha)$. End-over-end rotation adds the same constant to the A and E levels in this rigid model.

Each top has $I=3m_{\rm X}(r\sin\theta)^2$, where $m_{\rm X}$ is the mass of H or D. For CH$_3$,

$$I_1=3(1.00783)(1.09\sin111^\circ)^2=3.131\ \mathrm{u\,Å^2}.$$

In the same way $I_1=6.257$ u Å$^2$ for CD$_3$ and $I_2=5.772$ u Å$^2$ for SiH$_3$. Since $\hbar^2/2I$ is 16.858 cm$^{-1}$ for $I=1$ u Å$^2$,

- CH$_3$SiH$_3$: $F=5.384+2.921=8.305$ cm$^{-1}$;
- CD$_3$SiH$_3$: $F=2.694+2.921=5.615$ cm$^{-1}$.

Deuteration halves $A_1$ but leaves $A_2$ alone, so $F$ falls by a factor of only 1.48.

### The matrix

Write the potential in exponentials:

$$U=\frac{V_3}{2}-\frac{V_3}{4}\left(e^{3i\alpha}+e^{-3i\alpha}\right).$$

It changes $m$ by $\pm3$, so the remainder of $m$ on division by three is conserved. Put $m=3k+\sigma$ with $\sigma=0,\pm1$. Then

$$H_{kk}=F(3k+\sigma)^2+\frac{V_3}{2},\qquad H_{k,k\pm1}=-\frac{V_3}{4}.$$

The block $\sigma=0$ gives the A levels. The blocks $\sigma=1$ and $\sigma=-1$ are mapped onto each other by $m\to-m$, which leaves the energies unchanged; together they give the degenerate E levels.

For CH$_3$SiH$_3$ the off-diagonal elements are $-150$ cm$^{-1}$. The diagonal elements for $\sigma=0$ begin with 300 ($m=0$), $300+9F=374.7$ ($m=\pm3$) and $300+36F=599.0$ cm$^{-1}$ ($m=\pm6$). For $\sigma=1$ they begin with $300+F=308.3$ ($m=1$), $300+4F=333.2$ ($m=-2$) and $300+16F=432.9$ cm$^{-1}$ ($m=4$).

With $k=-k_{\max},\dots,k_{\max}$, the difference of the lowest roots, in cm$^{-1}$, is

| $k_{\max}$ | $\Delta$(CH$_3$) | $\Delta$(CD$_3$) |
|---|---|---|
| 2 | 0.702600 | 0.913892 |
| 3 | 0.044784 | 0.068322 |
| 4 | 0.019080 | 0.003144 |
| 5 | 0.018760 | 0.001510 |
| 6 | 0.018758 | 0.001492 |

Truncation raises each energy, but by different amounts in the two blocks, and this difference enters $\Delta$ directly. At $k_{\max}=4$ the CH$_3$ value is within 2% of its limit, while the CD$_3$ value is still twice too large. The ratio would then come out near 6.

The converged ground levels are

- CH$_3$SiH$_3$: $E_A=100.960252$, $E_E=100.979010$ cm$^{-1}$, so $\Delta=0.01876$ cm$^{-1}$ (562 MHz);
- CD$_3$SiH$_3$: $E_A=83.774083$, $E_E=83.775575$ cm$^{-1}$, so $\Delta=0.00149$ cm$^{-1}$ (44.7 MHz).

The ratio is

$$R=\frac{0.018758}{0.001492}=12.6 .$$

### The state in one well

Define $q=V_3/(9F)$, so that $\sqrt{V_3/F}=3\sqrt q$. Near a minimum $U\approx\frac94V_3\alpha^2$. Inserting $e^{-\beta\alpha^2/2}$ into the Schrödinger equation gives

$$F\beta^2=\frac94V_3,\qquad \beta=\frac92\sqrt q,\qquad E_0=F\beta=\frac32\sqrt{FV_3}.$$

Under the barrier write $\phi=g\,e^{-S}$, with $g$ slowly varying. Two derivatives give

$$\phi''=\left(S'^2g-S''g-2S'g'+g''\right)e^{-S}.$$

The largest terms of $H\phi=E_0\phi$ must cancel, so $FS'^2=U=V_3\sin^2(3\alpha/2)$. For $0\le\alpha\le\pi/3$,

$$S'=3\sqrt q\,\sin\frac{3\alpha}{2},\qquad S=2\sqrt q\left(1-\cos\frac{3\alpha}{2}\right).$$

The next terms are $F(S''g+2S'g')=E_0g$, with $Fg''$ dropped. Since $E_0/F=\frac92\sqrt q$ and $S''=\frac92\sqrt q\cos(3\alpha/2)$,

$$\frac{g'}{g}=\frac{E_0/F-S''}{2S'}=\frac34\,\frac{1-\cos(3\alpha/2)}{\sin(3\alpha/2)}=\frac34\tan\frac{3\alpha}{4}.$$

Integration gives $g=g_0/\cos(3\alpha/4)$. Near the minimum $S\approx\frac94\sqrt q\,\alpha^2=\beta\alpha^2/2$, so $\phi$ joins the normalised Gaussian if $g_0=(\beta/\pi)^{1/4}$.

At the barrier top, $\alpha=\pi/3$, we have $S=2\sqrt q$ and $\cos(\pi/4)=1/\sqrt2$. Call the value of $\phi$ there $p$ and its slope $-s$. To leading order in $1/\sqrt q$ the slope comes from $S'$ alone:

$$p^2=2\sqrt{\frac{\beta}{\pi}}\,e^{-4\sqrt q},\qquad s=3\sqrt q\,p.$$

### From one well to three

Let $\phi_j$ be the copy of $\phi$ centred at $2\pi j/3$. The state with symmetry $\sigma$ is

$$\psi=\frac1{\sqrt3}\sum_j e^{i\theta j}\phi_j,\qquad\theta=\frac{2\pi\sigma}{3}.$$

Over the well $-\pi/3<\alpha<\pi/3$ the potential cancels from $\phi H\psi-\psi H\phi$, and the kinetic part is a total derivative:

$$(E_\sigma-E_0)\int\phi\psi\,d\alpha=-F\Big[\phi\psi'-\psi\phi'\Big]_{-\pi/3}^{\pi/3}.$$

The integral on the left is $1/\sqrt3$ to leading order. At the right edge the neighbour $\phi_1$ has value $p$ and slope $+s$, so

$$\sqrt3\,(\phi\psi'-\psi\phi')=ps(e^{i\theta}-1)+ps(1+e^{i\theta})=2ps\,e^{i\theta}.$$

At the left edge all slopes change sign and the phase is $e^{-i\theta}$, which gives $-2ps\,e^{-i\theta}$. Subtracting,

$$E_\sigma=E_0-4Fps\cos\theta=E_0-2t\cos\frac{2\pi\sigma}{3},\qquad t=2Fps.$$

The harmonic $E_0$ is not accurate enough to place the levels absolutely: for CH$_3$SiH$_3$ it is 105.9 cm$^{-1}$, while the diagonalised levels centre on 101.0 cm$^{-1}$. This anharmonic shift is far larger than $t$, but it is common to the three levels and cancels from their differences. Relative to their centre the A level lies at $-2t$ and the E pair at $+t$, hence $\Delta=3t$. Inserting $p$ and $s$,

$$\Delta\approx36F\sqrt q\,\sqrt{\frac{9\sqrt q}{2\pi}}\;e^{-4\sqrt q}=\frac{108}{\sqrt{2\pi}}\,F\,q^{3/4}e^{-4\sqrt q}.$$

For CH$_3$SiH$_3$, $q=8.03$ and the estimate is 0.0204 cm$^{-1}$, which is 8.9% above the diagonalised value. For CD$_3$SiH$_3$, $q=11.87$ and the estimate, 0.00160 cm$^{-1}$, is 7.1% too high. The neglected terms are smaller by $1/\sqrt q$. Diagonalisation at higher barriers agrees with this: relative to the estimate, the error is 5.67% at $q=16$ and 2.78% at $q=64$, about half as large when $\sqrt q$ doubles.

### Reading the ratio

At fixed barrier $Fq^{3/4}\propto F^{1/4}$. With primes for CD$_3$,

$$R\approx\left(\frac F{F'}\right)^{1/4}e^{4(\sqrt{q'}-\sqrt q)}=1.103\times e^{4(3.446-2.833)}=1.103\times11.59=12.8 .$$

The exponential carries most of the factor. The result is 1.7% above the diagonalised $R$, because the two overestimates largely cancel.

The opposite limit is free rotation. With $V_3=0$ the lowest energies are $E_A=0$ and $E_E=F$, so $R=F/F'=1.48$. In the high-barrier regime $\sqrt{q'}-\sqrt q$ grows as $\sqrt{V_3}$, and $R$ grows with it: diagonalisation gives 12.1 at 580 cm$^{-1}$ and 13.1 at 620 cm$^{-1}$.

### Beside the real molecule

The barrier and geometry are rough typical values for methylsilane. The real tops are not rigid: the torsion mixes with other vibrations, and zero-point motion differs between isotopologues. Trial changes, chosen by hand and not computed for the molecule, show how sensitive $R$ is:

- effective barrier 1% lower in CD$_3$SiH$_3$ alone: $R=11.8$;
- C–D length 1.085 Å, C–H unchanged: $R=12.2$;
- added term $\frac12V_6(1-\cos6\alpha)$ with $V_6=\pm6$ cm$^{-1}$: $R=12.8$ or 12.4;
- $F$ larger by 1% at the barrier top in both species: $R=12.5$;
- methyl angle 110° in both species: $R=12.5$.

Among these steps the first moves $R$ most, but the steps are not of equal size: the C–D length was shortened by only 0.46%, and shortening it by a full 1% would give $R=11.7$. From the estimate, $d\ln\Delta/d\ln V_3=\frac34-2\sqrt q$, which is $-6.1$ for CD$_3$SiH$_3$, so a barrier 1% lower raises its splitting by about 6%. A value near 12.6 therefore belongs to this model with a common barrier; shifts of several per cent are plausible in the real pair.

The splitting is a property of the ground torsional level, not a thermal average. At 300 K the first excited A level, 191 cm$^{-1}$ higher in CH$_3$SiH$_3$, has a Boltzmann factor of 0.40, so a warm sample also contains many molecules with other torsional splittings.

## Variation 1: an immovable silyl group

*What would $R$ be if SiH$_3$ had infinite inertia, with the same barrier?*

Now $A_2=0$ and $F=A_1$, which is 5.384 cm$^{-1}$ for CH$_3$ and 2.694 cm$^{-1}$ for CD$_3$. Then $\sqrt q=3.519$ and $\sqrt{q'}=4.974$, and the tunnelling estimate is

$$R\approx(2.00)^{1/4}e^{4(4.974-3.519)}\approx4.0\times10^2 .$$

Diagonalisation gives 393. In the real arrangement the light silyl top also turns, and its unchanged $A_2$ limits the fall of $F$. Using $F=A_1$ for methylsilane would overstate the isotope effect about thirtyfold.

## Variation 2: one quantum of axial rotation

*How does the ground torsional level split for $K=1$?*

With $m_1=m$ and $m_2=K-m$, completing the square gives

$$A_1m^2+A_2(K-m)^2=F(m-\rho K)^2+\frac{A_1A_2}{F}K^2,\qquad\rho=\frac{A_2}{F}.$$

A factor $e^{-i\rho K\alpha}$ removes the shift of $m$ from the Hamiltonian and moves it into the phase between neighbouring wells, now $\theta=2\pi(\sigma-\rho K)/3$. The edge argument used only this phase, so relative to their mean the levels lie at

$$-\frac{2\Delta}{3}\cos\frac{2\pi(\sigma-\rho K)}{3}.$$

For CH$_3$SiH$_3$, $\rho=0.352$ and $2\Delta/3=0.01251$ cm$^{-1}$. The offsets for $\sigma=0,1,-1$ are $-0.0093$, $-0.0026$ and $+0.0119$ cm$^{-1}$. Diagonalising the Hamiltonian of both tops without reduction to one angle gives the same values to these digits.

The E degeneracy within $K=1$ is gone; each level is instead paired with one of equal energy at $K=-1$ and opposite $\sigma$. For CD$_3$SiH$_3$, $\rho=0.520$ exceeds one half, and $\sigma=1$ ($-0.00053$ cm$^{-1}$) drops below $\sigma=0$ ($-0.00046$ cm$^{-1}$). A single A–E splitting, and with it the ratio $R$ found above, is thus defined for $K=0$ but not for $K=1$.

The numerical output below lists the values used here.

## Calculated quantities

```
Barrier V3 = 600 cm^-1; angle to axis = 111 deg
CH length = 1.09 A; SiH length = 1.48 A
Masses: H = 1.00783 u; D = 2.01410 u
hbar^2/2I for I = 1 u A^2: 16.8576 cm^-1
I: CH3 3.1309, CD3 6.2569, SiH3 5.7721 u A^2
A2 of SiH3 = 2.9205 cm^-1
CH3: A1 = 5.3844, F = 8.3049 cm^-1
CH3: q = 8.0274, sqrt q = 2.8333
CH3: E_A = 100.960252, E_E = 100.979010 cm^-1
CH3: splitting = 0.018758 cm^-1 = 562.35 MHz
CH3: tunnelling estimate = 0.020427 cm^-1, excess 8.9 %
CH3: harmonic zero point = 105.88 cm^-1
CH3: first A excitation = 191.28 cm^-1, Boltzmann factor at 300 K = 0.400
CH3: K=1 offsets from mean = -0.009265, -0.002645, 0.011910 cm^-1
CH3: two-rotor error, |m| to 18: 5.1e-08, to 30: 2.1e-12 cm^-1
CD3: A1 = 2.6942, F = 5.6148 cm^-1
CD3: q = 11.8734, sqrt q = 3.4458
CD3: E_A = 83.774083, E_E = 83.775575 cm^-1
CD3: splitting = 0.001492 cm^-1 = 44.74 MHz
CD3: tunnelling estimate = 0.001598 cm^-1, excess 7.1 %
CD3: harmonic zero point = 87.06 cm^-1
CD3: first A excitation = 160.38 cm^-1, Boltzmann factor at 300 K = 0.463
CD3: K=1 offsets from mean = -0.000533, -0.000461, 0.000994 cm^-1
CD3: two-rotor error, |m| to 18: 9.7e-07, to 30: 1.3e-12 cm^-1
Reduction factor R = 12.570
Estimated R = 12.781 = 1.1028 (prefactor) x 11.589 (exponential)
R with SiH3 wrongly held fixed = 393.4
kmax 2: splittings CH3 0.702600, CD3 0.913892 cm^-1
kmax 3: splittings CH3 0.044784, CD3 0.068322 cm^-1
kmax 4: splittings CH3 0.019080, CD3 0.003144 cm^-1
kmax 5: splittings CH3 0.018760, CD3 0.001510 cm^-1
kmax 6: splittings CH3 0.018758, CD3 0.001492 cm^-1
Shift of R from kmax 10 to 14 = 8.9e-09
Estimate error at q=16: 5.67 %, at q=64: 2.78 %
R at V3 = 580: 12.058; at 620 cm^-1: 13.094
R with V6 = +6: 12.754; V6 = -6 cm^-1: 12.388
R with CD3 barrier 594 cm^-1: 11.824
R with CD length 1.085 A: 12.182
R with F 1 % larger at barrier top: 12.473
R with methyl angle 110 deg: 12.504
```
